# Gap-State Decay in a Symmetric Two-Band Model: a program that tests the result

```python
# Result under test: for H(k) = (Eg/2) sigma_z + hbar v k sigma_x the gap states decay as
# exp(-kappa x), kappa(E) = sqrt((Eg/2)^2 - E^2)/(hbar v), with its maximum at midgap, E = 0.
# Eg: gap; v: interband velocity; m* = Eg/(2 v^2): band-edge mass; E: energy from midgap.
# kappa is the amplitude decay constant; the density decays as exp(-2 kappa x).
# With unequal masses a term hbar^2 k^2/(2M) is added to both bands and the maximum moves.
# Units: eV and nm, except the cosine-potential test, which uses hbar = m = 1.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

HB2_M0 = const.hbar**2 / (const.m_e * const.e) * 1e18   # hbar^2/m0 in eV nm^2
ONE = np.eye(2)
SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)


def hbar_v(gap, mass):
    return np.sqrt(HB2_M0 * gap / (2 * mass))


def kappa_formula(energy, gap, hv):
    return np.sqrt((gap / 2)**2 - energy**2) / hv


def kappa_matrix(energy, gap, hv, k_par=0.0):
    """Solve H psi = E psi for the normal wavevector as an eigenvalue."""
    rest = energy * ONE - gap / 2 * SZ - hv * k_par * SY
    k = np.linalg.eigvals(SX @ rest / hv)
    assert np.max(np.abs(k.real)) < 1e-6 * np.max(np.abs(k))
    return np.max(k.imag)


def kappa_chain(energy, gap, hv, spacing, n_sites, first, last):
    """Decay of the Green function along a finite chain of alternating layers."""
    hop = hv / (2 * spacing)
    site = np.arange(n_sites)
    bonds = hop * (-1.0)**site[:-1]
    ham = np.diag(gap / 2 * (-1.0)**site) + np.diag(bonds, 1) + np.diag(bonds, -1)
    source = np.zeros(n_sites)
    source[0] = 1.0
    green = np.linalg.solve(energy * np.eye(n_sites) - ham, source)
    return np.log(abs(green[first] / green[last])) / ((last - first) * spacing)


def kappa_unequal(energy, gap, hv, quad):
    """Imaginary root of (quad k^2 + hv k sigma_x + gap/2 sigma_z - E) psi = 0."""
    companion = np.block([[np.zeros((2, 2)), ONE],
                          [-(gap / 2 * SZ - energy * ONE) / quad, -hv * SX / quad]])
    k = np.linalg.eigvals(companion)
    decaying = k[(np.abs(k.real) < 1e-6) & (k.imag > 1e-6)]
    assert len(decaying) == 1
    return decaying[0].imag


def unequal_maximum(gap, m_c, m_v):
    """Locate the maximum numerically, after checking both masses from the bands."""
    m_star = 2 * m_c * m_v / (m_c + m_v)
    hv = hbar_v(gap, m_star)
    quad = HB2_M0 / 2 * (1 / m_c - 1 / m_v) / 2
    dk = 0.01
    bands = np.linalg.eigvalsh(quad * dk**2 * ONE + hv * dk * SX + gap / 2 * SZ)
    assert np.isclose(HB2_M0 * dk**2 / (2 * (bands[1] - gap / 2)), m_c, rtol=1e-3)
    assert np.isclose(HB2_M0 * dk**2 / (2 * (-gap / 2 - bands[0])), m_v, rtol=1e-3)
    best = minimize_scalar(lambda e: -kappa_unequal(e, gap, hv, quad),
                           bounds=(-0.45 * gap, 0.45 * gap), method='bounded',
                           options={'xatol': 1e-6})
    assert np.isclose(-best.fun, np.sqrt(m_star * gap / (2 * HB2_M0)), rtol=1e-6)
    assert abs(best.x + gap / 4 * (m_v - m_c) / (m_v + m_c)) < 1e-3
    return best.x, -best.fun


# Example inputs: rough values typical of MgO
gap, mass, layer = 7.8, 0.4, 0.21
hv = hbar_v(gap, mass)
k_max = kappa_matrix(0.0, gap, hv)
assert np.isclose(k_max, np.sqrt(mass * gap / (2 * HB2_M0)), rtol=1e-10)

# Decay law against matrix roots and against real-space decay
for e in (-3.5, -2.0, -0.7, 0.0, 1.3, 3.0, 3.5):
    expected = kappa_formula(e, gap, hv)
    assert np.isclose(kappa_matrix(e, gap, hv), expected, rtol=1e-9)
    # the finite spacing 0.01 nm leaves an error of order (kappa*spacing)^2/6
    assert np.isclose(kappa_chain(e, gap, hv, 0.01, 500, 50, 150), expected, rtol=1e-3)
    assert np.isclose(kappa_chain(e, gap, hv, layer, 80, 10, 20),
                      np.arcsinh(expected * layer) / layer, rtol=1e-6)

# Position and curvature of the maximum
peak = minimize_scalar(lambda e: -kappa_chain(e, gap, hv, layer, 80, 10, 20),
                       bounds=(-3.0, 2.5), method='bounded', options={'xatol': 1e-6})
assert abs(peak.x) < 1e-3
h = 0.02
curvature = (kappa_matrix(h, gap, hv) - 2 * k_max + kappa_matrix(-h, gap, hv)) / h**2
assert np.isclose(curvature, -k_max / (gap / 2)**2, rtol=1e-3)


# One-band law: right near the conduction edge, too large at midgap
def kappa_one_band(energy):
    return np.sqrt(2 * mass * (gap / 2 - energy) / HB2_M0)


near_edge = gap / 2 - 0.001 * gap
assert np.isclose(kappa_matrix(near_edge, gap, hv), kappa_one_band(near_edge), rtol=1e-3)
assert np.isclose(k_max / kappa_one_band(0.0), 1 / np.sqrt(2), rtol=1e-9)

# Parallel wavevector
k_par = 2.0
k_tilted = kappa_matrix(0.0, gap, hv, k_par)
assert np.isclose(k_tilted, np.hypot(k_max, k_par), rtol=1e-9)

# Microscopic test: potential 2 V cos(2x), period pi, lowest zone-boundary gap
V, centre, velocity = 0.05, 0.5, 1.0


def half_trace(energy):
    def rhs(x, y):
        w = 2 * (2 * V * np.cos(2 * x) - energy)
        return [y[1], w * y[0], y[3], w * y[2]]
    end = solve_ivp(rhs, (0, np.pi), [1, 0, 0, 1], method='DOP853',
                    rtol=1e-11, atol=1e-12).y[:, -1]
    return (end[0] + end[3]) / 2


low = brentq(lambda e: -half_trace(e) - 1, 0.42, 0.50, xtol=1e-11)
high = brentq(lambda e: -half_trace(e) - 1, 0.50, 0.58, xtol=1e-11)
middle, half_gap = (low + high) / 2, (high - low) / 2
top = minimize_scalar(half_trace, bounds=(low, high), method='bounded',
                      options={'xatol': 1e-7})
cos_kmax = np.arccosh(-top.fun) / np.pi
cos_shift = top.x - middle
shift_law = -V**2 / (4 * centre)
assert np.isclose(cos_kmax, half_gap / velocity, rtol=0.01)
assert np.isclose(cos_shift, shift_law, rtol=0.02)
worst = 0.0
for s in (-0.8, -0.4, 0.0, 0.4, 0.8):
    k_num = np.arccosh(-half_trace(middle + s * half_gap)) / np.pi
    worst = max(worst, abs(k_num / (half_gap / velocity * np.sqrt(1 - s**2)) - 1))
assert worst < 0.03

# Sizes of neglected effects in simple models with the example inputs, not values for MgO.
# The layers are a nearest-neighbour model chain; further hopping changes their shift of kappa.
m_v_trial = 0.6
m_v_bare = 1 / (1 / mass - 2)      # only the free-electron term, M = m0; not MgO-like: valence band 0.32 eV deep
e_trial, k_trial = unequal_maximum(gap, mass, m_v_trial)
e_bare, k_bare = unequal_maximum(gap, mass, m_v_bare)
k_layers = -peak.fun
gap_cut = 0.5
k_small_gap = kappa_matrix(0.0, gap - gap_cut, hv)
field_MV_cm = 10.0
drift = field_MV_cm * 0.1 / (2 * k_max)   # 1 MV/cm = 0.1 V/nm
k_drift = kappa_matrix(drift, gap, hv)

print(f"Input gap (rough, MgO-like): {gap:.1f} eV")
print(f"Input mass (rough): {mass:.1f} m0")
print(f"Input layer spacing (rough): {layer:.2f} nm")
print(f"hbar^2/m0: {HB2_M0:.5f} eV nm^2")
print(f"hbar v: {hv:.4f} eV nm")
print(f"Midgap kappa: {k_max:.3f} 1/nm")
print(f"Midgap density decay length: {1 / (2 * k_max):.4f} nm")
print("E from midgap (eV) | kappa (1/nm) | density length (nm) | one-band kappa (1/nm)")
for e in (-3.0, -2.0, -1.0, 0.0, 1.0, 2.0, 3.0):
    k = kappa_matrix(e, gap, hv)
    print(f"{e:5.1f} | {k:.3f} | {1 / (2 * k):.4f} | {kappa_one_band(e):.3f}")
print(f"Midgap ratio two-band/one-band kappa: {k_max / kappa_one_band(0.0):.4f}")
print(f"Curvature of kappa at midgap: {curvature:.4f} 1/(nm eV^2)")
print(f"Density left after one layer, midgap: {np.exp(-2 * k_max * layer):.3f}")
print(f"Density left after 1 nm, midgap: {np.exp(-2 * k_max):.2e}")
print(f"Density left after 1 nm, E = 3 eV: {np.exp(-2 * kappa_matrix(3.0, gap, hv)):.2e}")
print(f"Layers: hopping t: {hv / (2 * layer):.3f} eV")
print(f"Layers: kappa*d at midgap, continuum: {k_max * layer:.3f}")
print(f"Layers: midgap kappa: {k_layers:.3f} 1/nm")
print(f"Layers: change of kappa: {100 * (k_layers / k_max - 1):.1f} %")
print(f"Layers: density left after 1 nm: {np.exp(-2 * k_layers):.2e}")
print(f"Unequal masses, trial valence mass: {m_v_trial:.1f} m0")
print(f"  maximum at {e_trial:.3f} eV from midgap, kappa {k_trial:.3f} 1/nm")
print(f"  change of largest kappa: {100 * (k_trial / k_max - 1):.1f} %")
print(f"Bare free-electron term, valence mass: {m_v_bare:.2f} m0")
print(f"  maximum at {e_bare:.3f} eV from midgap, kappa {k_bare:.3f} 1/nm")
print(f"  change of largest kappa: {100 * (k_bare / k_max - 1):.1f} %")
print(f"Parallel wavevector {k_par:.1f} 1/nm: midgap kappa {k_tilted:.3f} 1/nm")
print(f"  change of kappa: {100 * (k_tilted / k_max - 1):.1f} %")
print(f"Gap smaller by {gap_cut:.1f} eV, same v: kappa {k_small_gap:.3f} 1/nm")
print(f"  change of kappa: {100 * (k_small_gap / k_max - 1):.1f} %")
print(f"Field {field_MV_cm:.0f} MV/cm: drift over one density length {drift:.3f} eV")
print(f"  change of kappa: {100 * (k_drift / k_max - 1):.3f} %")
print(f"Cosine test: V = {V:.3f} hartree, zone-boundary energy {centre:.1f} hartree")
print(f"Cosine test: half gap {half_gap:.6f} hartree")
print(f"Cosine test: largest kappa {cos_kmax:.6f} 1/bohr")
print(f"Cosine test: shift of maximum {cos_shift:.6f} hartree")
print(f"Cosine test: shift from two-band law {shift_law:.6f} hartree")
print(f"Cosine test: worst error of symmetric law {100 * worst:.2f} %")
print("success")
```

Running it gives:

```
Input gap (rough, MgO-like): 7.8 eV
Input mass (rough): 0.4 m0
Input layer spacing (rough): 0.21 nm
hbar^2/m0: 0.07620 eV nm^2
hbar v: 0.8619 eV nm
Midgap kappa: 4.525 1/nm
Midgap density decay length: 0.1105 nm
E from midgap (eV) | kappa (1/nm) | density length (nm) | one-band kappa (1/nm)
 -3.0 | 2.891 | 0.1729 | 8.511
 -2.0 | 3.884 | 0.1287 | 7.870
 -1.0 | 4.373 | 0.1143 | 7.172
  0.0 | 4.525 | 0.1105 | 6.399
  1.0 | 4.373 | 0.1143 | 5.518
  2.0 | 3.884 | 0.1287 | 4.466
  3.0 | 2.891 | 0.1729 | 3.074
Midgap ratio two-band/one-band kappa: 0.7071
Curvature of kappa at midgap: -0.2975 1/(nm eV^2)
Density left after one layer, midgap: 0.150
Density left after 1 nm, midgap: 1.17e-04
Density left after 1 nm, E = 3 eV: 3.08e-03
Layers: hopping t: 2.052 eV
Layers: kappa*d at midgap, continuum: 0.950
Layers: midgap kappa: 4.027 1/nm
Layers: change of kappa: -11.0 %
Layers: density left after 1 nm: 3.18e-04
Unequal masses, trial valence mass: 0.6 m0
  maximum at -0.390 eV from midgap, kappa 4.957 1/nm
  change of largest kappa: 9.5 %
Bare free-electron term, valence mass: 2.00 m0
  maximum at -1.300 eV from midgap, kappa 5.841 1/nm
  change of largest kappa: 29.1 %
Parallel wavevector 2.0 1/nm: midgap kappa 4.947 1/nm
  change of kappa: 9.3 %
Gap smaller by 0.5 eV, same v: kappa 4.235 1/nm
  change of kappa: -6.4 %
Field 10 MV/cm: drift over one density length 0.111 eV
  change of kappa: -0.040 %
Cosine test: V = 0.050 hartree, zone-boundary energy 0.5 hartree
Cosine test: half gap 0.049992 hartree
Cosine test: largest kappa 0.049977 1/bohr
Cosine test: shift of maximum -0.001248 hartree
Cosine test: shift from two-band law -0.001250 hartree
Cosine test: worst error of symmetric law 2.02 %
success
```
